MULTILEVEL WINDOW BUDGET AND RAW BIT ERROR RATE

1. MODEL, CONVENTIONS, RESULT

Model NAND array:
– A cell stores one of M = 2^b levels, numbered i = 0 … M−1. Here b = log₂M is the number of bits per cell, b ≥ 1.
– All levels are equally probable.
– A cell in level i has threshold voltage V = μ_i + N. N is Gaussian with mean 0 and standard deviation σ, the same for all levels.
– The means are equally spaced, μ_i = i·d. Voltages are counted from the mean of the lowest level.
– The window is the distance between the outermost means: W = (M−1)d.
– Read references lie at the midpoints: r_j = (j − ½)d for j = 1 … M−1. With r_0 = −∞ and r_M = +∞, a cell with r_j < V < r_{j+1} is read as level j.
– Labels are Gray coded: neighbouring levels differ in one bit.
– RBER = expected number of wrong bits divided by number of stored bits.

Functions and abbreviation:
φ(z) = exp(−z²/2)/√(2π)
Q(z) = ∫_z^∞ φ(u) du = ½ erfc(z/√2)
x = d/(2σ) = W/[2(M−1)σ]

Result for equal widths:

R₀ = [2(M−1)/(M log₂M)] Q(d/(2σ))   (1)

– M = 2: RBER = R₀ = Q(W/(2σ)).
– M > 2: RBER ≥ R₀, and RBER/R₀ → 1 as x → ∞ at fixed M.

Result for unequal widths. Let two neighbouring levels have densities f₁ (mean 0, width σ₁) and f₂ (mean d, width σ₂). Premise: each density is the larger one at its own mean. Then the best single reference between the means is the point t* where

f₁(t*) = f₂(t*)   (2)

"Best" means least probability of misreading a level. In that probability, reference r_j occurs in two terms: the upper tail of level j−1 and the lower tail of level j. So each reference can be placed by looking at its own pair. For M = 2 a misread level is one wrong bit, and t* minimises RBER itself. For a pair, with both levels equally probable, the quantity to minimise is

P(t) = ½[Q(t/σ₁) + Q((d−t)/σ₂)]   (3)

2. ROUTE A: COUNT MISREAD LEVELS, THEN BOUND THE BITS

A1. One tail.
The reference above level i is d/2 away from its mean. Substitute u = (V − μ_i)/σ:

Prob(V > μ_i + d/2) = ∫_{d/(2σ)}^∞ φ(u) du = Q(x)

By symmetry the tail below μ_i − d/2 is also Q(x).

A2. Count the tails.
– M−2 inner levels have two tails each.
– 2 end levels have one tail each.
– Total: 2(M−2) + 2 = 2(M−1) tails.

Averaging over M equally probable levels gives the probability of a misread level:

P_level = [2(M−1)/M] Q(x)   (A1)

A3. Lower bound on the bits.
Let h_ij be the number of bits in which labels i and j differ. Distinct levels have distinct labels, so h_ij ≥ 1 for i ≠ j. Each misread level therefore costs at least one of the b bits:

RBER ≥ P_level/b = R₀   (A2)

A4. Upper bound on the bits.
Walk from level i to level j one level at a time. Each step changes one bit, so h_ij ≤ |i−j|. And |i−j| is the number of references lying between μ_i and V.

The expected number of such references is a sum over references. A reference at distance a from μ_i is passed with probability Q(a/σ).

Sort the pairs (level, reference) by distance a = (2m+1)d/2, with m = 0 … M−2. For each m there are M−1−m pairs with the reference above the level, and as many with it below. Hence

RBER ≤ U = [2/(Mb)] Σ_{m=0}^{M−2} (M−1−m) Q((2m+1)x)   (A3)

The term m = 0 is R₀.

A5. Close the gap.
Shift the integration variable by 2mx:

Q((2m+1)x) = ∫_x^∞ φ(s + 2mx) ds = ∫_x^∞ φ(s) exp(−2mxs − 2m²x²) ds

In the integral s ≥ x, so the exponential is at most exp(−2m(m+1)x²). Therefore

Q((2m+1)x) ≤ exp(−2m(m+1)x²) Q(x)

Insert this in (A3) and combine with (A2):

1 ≤ RBER/R₀ ≤ 1 + Σ_{m=1}^{M−2} [1 − m/(M−1)] exp(−2m(m+1)x²)   (A4)

– M = 2: the sum is empty, so RBER = R₀.
– M > 2: every term of the finite sum vanishes as x → ∞, so RBER/R₀ → 1.

This is result (1).

A6. Unequal widths, by convexity.
Differentiate (3), using dQ(z)/dz = −φ(z):

P′(t) = ½[f₂(t) − f₁(t)]
P″(t) = ½[f₂′(t) − f₁′(t)]

Between the means f₁ falls and f₂ rises. So P″ > 0 there, and P is convex. By the premise P′ < 0 at t = 0 and P′ > 0 at t = d. P′ has one zero in between, and that zero is the minimum. P′ = 0 means f₁ = f₂, which is result (2).

3. ROUTE B: FOLLOW EACH BIT AS A STEP FUNCTION OF VOLTAGE

B1. Error as a correlation.
Write bit k as a sign, s_k = +1 or −1. Its read value s_k(V) is a function of V that switches at some of the references. If the stored sign is s_k(μ_i), the product of stored and read sign is +1 for a correct bit and −1 for a wrong one. Hence

Prob(bit k wrong | level i) = ½[1 − s_k(μ_i) ⟨s_k(V)⟩_i]   (B1)

where ⟨ ⟩_i is the average over N for a cell in level i.

B2. Average of one step, from a diffusion equation.
Let y be the distance of a mean above a reference, τ the variance, and Z a Gaussian variable of mean 0 and variance 1. Define

u(y,τ) = ⟨sgn(y + √τ Z)⟩

The Gaussian density with mean y and variance τ obeys ∂f/∂τ = ½ ∂²f/∂y². An average taken with it obeys the same equation:

∂u/∂τ = ½ ∂²u/∂y²

Dividing the argument of sgn by √τ leaves the sign unchanged. So u = g(z) with z = y/√τ. Then

∂u/∂τ = −z g′(z)/(2τ),   ∂²u/∂y² = g″(z)/τ

and the equation becomes g″ = −z g′. Its solution has g′ = C exp(−z²/2). The limits g(−∞) = −1 and g(+∞) = +1 require C√(2π) = 2. Integrating down from z = +∞:

g(z) = 1 − 2Q(z)   (B2)

For negative z, g(z) = −g(−z), since Z is symmetric. With τ = σ²:

⟨sgn(V − r_j)⟩_i = sgn(μ_i − r_j) [1 − 2Q(|μ_i − r_j|/σ)]

B3. Assemble a bit from steps.
Let bit k switch at the references j in a set J_k. Then

s_k(V) = c_k + Σ_{j in J_k} a_j sgn(V − r_j)

with a constant c_k. Here a_j = +1 for an upward switch and −1 for a downward one, since sgn itself jumps by 2. Subtract the average from the value at μ_i:

s_k(μ_i) − ⟨s_k(V)⟩_i = 2 Σ_{j in J_k} a_j sgn(μ_i − r_j) Q(|μ_i − r_j|/σ)

Multiply by ½ s_k(μ_i) and use s_k² = 1. The left side becomes (B1), so

Prob(bit k wrong | level i) = Σ_{j in J_k} w_ij Q(|μ_i − r_j|/σ)
w_ij = a_j s_k(μ_i) sgn(μ_i − r_j) = ±1

B4. Sign of the nearest terms.
– Level just above r_j: s_k = a_j and sgn = +1, so w_ij = a_j² = 1.
– Level just below r_j: s_k = −a_j and sgn = −1, so w_ij = 1.

B5. Sum over bits and levels.
With Gray labels one bit switches at each reference. Each reference thus belongs to one set J_k, and the sum over k runs through all references once:

RBER = [1/(Mb)] Σ_{i=0}^{M−1} Σ_{j=1}^{M−1} w_ij Q(|2(i−j)+1| x)   (B3)

The M−1 references have two adjacent levels each. These 2(M−1) pairs have argument x and sign +1, and they add up to R₀. The other (M−1)(M−2) pairs have arguments of 3x or more. Q decreases, so

|RBER − R₀| ≤ [(M−1)(M−2)/(Mb)] Q(3x)   (B4)

– M = 2: the right side is 0, so RBER = R₀ = Q(x).
– M > 2: by l'Hôpital's rule Q(3x)/Q(x) has the same limit as 3φ(3x)/φ(x) = 3 exp(−4x²), which is 0. So RBER/R₀ → 1 as x → ∞.

This is result (1) again.

B6. Four levels in full.
Take the labels ++, +−, −−, −+ from the lowest level up. The first bit switches at r_2, the second at r_1 and r_3.
– First bit, summed over levels: 2Q(x) + 2Q(3x).
– Second bit, summed over levels: 4Q(x) + 2Q(3x) − 2Q(5x).

Divide the total by Mb = 8:

RBER = ¾ Q(x) + ½ Q(3x) − ¼ Q(5x)   (B5)

The first term is R₀ for M = 4. The minus sign belongs to a cell that passes both r_1 and r_3: its second bit switches twice and is read correctly.

B7. Unequal widths, by comparing areas.
Write the pair error (3) as an area between the densities:

P(t) = ½[1 − ∫_{−∞}^t (f₁ − f₂) dv]

Let L = ln(σ₂/σ₁). The sign of f₂ − f₁ is that of

p(t) = 2σ₁²σ₂² ln(f₂/f₁) = (σ₂² − σ₁²)t² + 2dσ₁²t − σ₁²(d² + 2σ₂²L)

By the premise p(0) < 0 and p(d) > 0. A polynomial of degree at most two with opposite signs at the ends of an interval has one root inside. Call it t*. Then f₁ > f₂ for 0 ≤ t < t*, and f₂ > f₁ for t* < t ≤ d. Compare any other reference in this range with t*:

t < t*:  P(t) − P(t*) = ½ ∫_t^{t*} (f₁ − f₂) dv > 0
t > t*:  P(t) − P(t*) = ½ ∫_{t*}^t (f₂ − f₁) dv > 0

So t* is the best reference, which is result (2).

Its position: p rises through t*, so the root with positive slope is the one to take. With S = √[d² + 2(σ₂² − σ₁²)L] that slope is 2σ₁σ₂S. Solving, and clearing the difference σ₂² − σ₁² from the denominator, gives

t* = σ₁(d² + 2σ₂²L)/(σ₁d + σ₂S)   (B6)

For σ₁ = σ₂ we have L = 0 and S = d, so t* = d/2. The midpoint reference is the optimum for equal widths.

4. WHAT EACH ROUTE ASSUMES

Both routes:
– Equally probable, equally spaced levels with a common Gaussian width, and midpoint references, for result (1).
– Gray labels, for the limit RBER/R₀ → 1.
– No independence between cells. RBER is an expectation, and expectations add for correlated cells too.
– For result (2): equal probability of the two levels, one reference per pair placed between the means, and each density the larger one at its own mean.

Route A:
– One value of V decides all b bits of a cell. The count h_ij compares a stored level with a read level, so the bits must come from the same V.
– The lower bound (A2) uses distinct labels and no Gray property. Gray labels enter in A4.
– The Gaussian form enters through the tail Q(x) and through the shift in A5.
– For unequal widths: f₁ falls and f₂ rises between the means, and both are differentiable.

Route B:
– Each bit is treated alone. The bits of a cell may be read in separate operations with different values of N, provided that N has the same Gaussian distribution in each.
– Gray labels enter in B5, where each reference is assigned to one bit. No bound on h_ij is needed.
– The Gaussian form enters as the solution of a diffusion equation in the variance.
– For unequal widths: f₁ − f₂ changes sign once between the means. The slopes of the densities are not used.

5. THE WINDOW BUDGET IN NUMBERS

C1. One bit per cell (SLC).
Given: M = 2, W = 4 V, σ = 0.4 V. Then d = W, and

x = W/(2σ) = 5.00
RBER = Q(x) = 2.87 × 10⁻⁷

Sensitivity to width. From dQ/dx = −φ(x) and dx/dσ = −x/σ:

d ln RBER / d ln σ = xφ(x)/Q(x) = 25.9

For an assumed rise of σ by 10 percent at fixed W, the RBER becomes 2.74 × 10⁻⁶, a factor of 9.56 higher.

C2. More levels in the same window.
Keep W and σ. The spacing shrinks to d = W/(M−1), and x shrinks in the same ratio. For M = 4 the labels are those of B6. For M = 8 take +++, ++−, +−−, +−+, −−+, −−−, −+−, −++. RBER follows from (B1), averaged over bits and levels.

M = 2: d = 4 V, x = 5.00, R₀ = RBER = 2.87 × 10⁻⁷
M = 4: d = 1.33 V, x = 1.67, R₀ = 0.0358, RBER = 0.0358, bound U = 0.0358
M = 8: d = 0.571 V, x = 0.714, R₀ = 0.139, RBER = 0.147, bound U = 0.147

In both multilevel cases RBER lies between R₀ and U, as (A2) and (A3) require.

C3. What four levels cost.
– Window: solving x = W/[2(M−1)σ] for W gives W = 2(M−1)xσ. Each added level costs 2xσ. At the σ and x of C1, four levels need a window of 12.0 V.
– Width: keep the window at 4 V instead, and ask for the RBER of C1 with four levels. Equation (B5) then gives x = 4.94, and σ = W/(6x) = 0.135 V. This is more than a third of the SLC width, since x may be smaller than in C1.

C4. Unequal widths in the SLC window.
Assumed widths: σ₁ = 0.5 V for the lower level and σ₂ = 0.3 V for the upper one, with d = 4 V. The premise of (2) holds for these values.

Midpoint reference, t = 2.00 V: RBER = 1.58 × 10⁻⁵
Crossing reference from (B6), t* = 2.481 V: RBER = 2.77 × 10⁻⁷

The crossing lies on the side of the narrower level. Moving the reference there lowers the RBER of this model pair by a factor of 57.1.